\section*{Why Biaxial Tension Raises the In-Plane Electron Mobility of Silicon}

\section{The result}

Stretch a (001) silicon film equally along both in-plane directions. Its low-field, phonon-limited, in-plane electron mobility rises for two reasons. Electrons collect in the two conduction valleys whose in-plane mass is light in every direction, and the other four valleys move too high in energy to serve as ready final states for scattering. In a two-group model the mobility is
\begin{equation}
\mu_\parallel=e\left[\frac{p_2\langle\tau_2\rangle}{m_t}
+\frac{p_4\langle\tau_4\rangle}{2}\left(\frac1{m_l}+\frac1{m_t}\right)\right].
\label{mu}
\end{equation}
Here $e>0$ is the elementary charge, and $m_l$, $m_t$ are the longitudinal and transverse valley masses. Group 2 is the valley pair along the film normal $z$, group 4 the four in-plane valleys; $p_i$ and $\langle\tau_i\rangle$ are their population shares and mean relaxation times.

For 0.8\% tension at 300 K and rough silicon-like parameters, the mobility rises from 1465 to 2579 cm$^2$/Vs, a gain of 1.76. Counting repopulation first, it supplies a factor 1.35 and weaker scattering a further factor 1.30. Transport along the film normal does not benefit: there the mobility falls to 548 cm$^2$/Vs.

The model is a bulk film with parabolic ellipsoidal valleys, Boltzmann statistics, and masses and couplings unchanged by strain.

\section{From strain to valley splitting}

Let the in-plane strain be $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon>0$. The surface is free, so the normal stress vanishes:
\begin{equation}
0=\sigma_{zz}=C_{11}\varepsilon_{zz}+2C_{12}\varepsilon
\quad\Rightarrow\quad
\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\varepsilon .
\end{equation}
A valley along axis $i$ shifts by $\Xi_d\,{\rm Tr}\,\varepsilon+\Xi_u\varepsilon_{ii}$. The first term is common to all valleys and cancels in the splitting:
\begin{equation}
\Delta\equiv E_4-E_2=\Xi_u(\varepsilon-\varepsilon_{zz})
=\Xi_u\varepsilon\left(1+\frac{2C_{12}}{C_{11}}\right).
\end{equation}
Tension therefore lowers group 2 relative to group 4. With $C_{11}=166$ GPa, $C_{12}=64$ GPa and $\Xi_u=9.0$ eV, the normal strain is $-0.617\%$, and
\[
\Delta=9.0\ {\rm eV}\times(0.00800+0.00617)=127.5\ {\rm meV}=4.93\,kT .
\]

All valleys have the same density of states above their own minima. Their equilibrium weights are thus 2 for group 2 and $4e^{-\Delta/kT}$ for group 4, which gives
\begin{equation}
p_2=\frac1{1+2e^{-\Delta/kT}},\qquad p_4=1-p_2 .
\end{equation}
The share $p_2$ grows from $1/3$ to 0.986.

\section{Scattering rates}

Measure $E$ from the minimum of the valley that the electron occupies. With $m_d=(m_lm_t^2)^{1/3}$, the substitution $k_i=w_i\sqrt{m_i/m_d}$ has unit Jacobian and gives $E=\hbar^2w^2/2m_d$. The density of states per volume, for one spin and one valley, is
\begin{equation}
g(E)=\frac{4\pi w^2}{(2\pi)^3}\frac{dw}{dE}
=\frac{m_dw}{2\pi^2\hbar^2}
=\frac{(2m_d)^{3/2}\sqrt E}{4\pi^2\hbar^3},
\end{equation}
and $g=0$ for $E<0$. Spin is conserved in the scattering, so this is the density of final states needed.

For an intervalley phonon of energy $\hbar\omega$, the squared matrix element in volume $V$ is $\hbar D^2/(2\rho V\omega)$, times $N$ for absorption or $N+1$ for emission. Here $\rho$ is the mass density, $D$ the coupling, and $N=1/(e^{\hbar\omega/kT}-1)$. Multiplying by $2\pi/\hbar$ and summing over $Z$ final valleys, each higher than the initial one by $\delta$, gives
\begin{equation}
\Gamma_{\rm iv}=\frac{\pi D^2Z}{\rho\omega}
\left[Ng(E+\hbar\omega-\delta)+(N+1)g(E-\hbar\omega-\delta)\right].
\label{iv}
\end{equation}

For an acoustic phonon of wavevector $Q$ inside one valley, $D$ is replaced by $D_{\rm ac}Q$ and $\omega=uQ$, with $u$ the sound speed. Since $\hbar\omega\ll kT$, both $N$ and $N+1$ are close to $kT/\hbar\omega$, and the phonon energy can be dropped. Each process contributes $D_{\rm ac}^2kT/(2\rho Vu^2)$. Their sum gives
\begin{equation}
\Gamma_{\rm ac}=\frac{2\pi}{\hbar}\frac{D_{\rm ac}^2kT}{\rho u^2}\,g(E).
\end{equation}

Intervalley processes are of two kinds. A g process leads to the opposite valley on the same axis, so $Z=1$ and $\delta=0$, and strain does not change it. An f process leads to another axis. From group 2 it has four final valleys, all with $\delta=\Delta$. From group 4 it has two with $\delta=-\Delta$ and two with $\delta=0$.

Equation (\ref{iv}) now shows what strain does. From group 2, f absorption needs $E>\Delta-\hbar\omega$ and f emission needs $E>\Delta+\hbar\omega$. For the 50 meV f phonon used here these thresholds are 77.5 and 177.5 meV, or 3.0 and 6.9 $kT$. Only about 11\% of the group-2 electrons lie above the first threshold and 0.3\% above the second. From group 4 the opposite happens: the downward final states lie at higher kinetic energy, where $g$ is larger, so f scattering becomes faster.

\section{From rates to mobility}

The Boltzmann distribution $f_0$ must be stationary under the collisions. Take absorption from group 2 at energy $E$ to group 4 at $E'=E+\hbar\omega-\Delta$. Apart from common factors, the upward and downward fluxes are
\[
g(E)g(E')Ne^{-E/kT}\quad\hbox{and}\quad
g(E')g(E)(N+1)e^{-(E'+\Delta)/kT}.
\]
They are equal because $E'+\Delta=E+\hbar\omega$ and $N+1=Ne^{\hbar\omega/kT}$. The same argument pairs every other emission with its absorption.

Apply a field $F$ along $x$. The force on an electron is $-eF$, and $\partial f_0/\partial E=-f_0/kT$. To first order in $F$, with $f=f_0+\phi$, the steady Boltzmann equation is
\begin{equation}
\frac{eFv_x}{kT}f_0=\sum_{k'}W(k'\to k)\phi(k')-\frac{\phi(k)}{\tau},
\end{equation}
where $1/\tau$ is the total scattering rate out of $k$. In this model $W$ depends on energies and valleys but not on the direction of motion within a valley. Try $\phi=-eF\tau v_xf_0/kT$. It is odd in velocity while $W$ is even, so the sum vanishes and the trial function solves the equation. The relaxation time is therefore the inverse total rate. The current density $-e\sum v_x\phi/V$ then gives
\begin{equation}
\mu_x=\frac{e}{kT}\,\overline{v_x^2\tau},
\end{equation}
with the bar an equilibrium average.

Within one valley $v_x=\hbar w_x/\sqrt{m_xm_d}$. Averaging over the directions of $w$ gives $\overline{v_x^2}=2E/(3m_x)$ at fixed energy. Integration by parts gives $\int E^{3/2}e^{-E/kT}dE=\frac32kT\int E^{1/2}e^{-E/kT}dE$, so the valley's mobility is $e\langle\tau\rangle/m_x$ with
\begin{equation}
\langle\tau\rangle=
\frac{\int_0^\infty\tau(E)E^{3/2}e^{-E/kT}dE}{\int_0^\infty E^{3/2}e^{-E/kT}dE}.
\end{equation}
For transport along $x$, group 2 has mass $m_t$. Half of group 4 has mass $m_l$ and half has $m_t$. Weighting by population gives Eq. (\ref{mu}). Along $z$ the masses are $m_l$ for group 2 and $m_t$ for group 4:
\begin{equation}
\mu_\perp=e\left[\frac{p_2\langle\tau_2\rangle}{m_l}+\frac{p_4\langle\tau_4\rangle}{m_t}\right].
\end{equation}

A field-free simulation tests this transport argument. It follows 40,000 electrons, started in equilibrium, through random scatterings. The growth of their squared displacement between 2 and 10 ps gives a diffusion constant $\mathcal D$, and $\mu=e\mathcal D/kT$. At $\Delta=40$ meV the simulated in-plane mobility is $1879\pm12$ cm$^2$/Vs against 1881 from the formula, and the normal one is $821\pm7$ against 818. At 127.5 meV the in-plane values are $2573\pm16$ and 2579. The simulation uses the same microscopic couplings, so it tests the transport theory and not the choice of couplings.

\section{Separating mass from scattering}

Without strain all valleys share one time $\langle\tau_0\rangle$, and $\mu_0=e\langle\tau_0\rangle/m_c$ with $1/m_c=(1/m_l+2/m_t)/3$. Change the populations first, keeping this time. The mobility is multiplied by
\begin{equation}
M=m_c\left[\frac{p_2}{m_t}+\frac{p_4}{2}\left(\frac1{m_l}+\frac1{m_t}\right)\right].
\end{equation}
Then let the times change. The remaining factor is $S=\mu_\parallel/(M\mu_0)$. This order defines the split; the total gain $MS$ does not depend on it, but the two factors do. In the example below, changing the times first at unstrained populations gives 0.94, because two thirds of the electrons are then in group 4, where scattering speeds up; repopulation afterwards gives 1.87. Weaker scattering pays only once the electrons sit in group 2.

Because $m_l>m_t$, the bracket cannot exceed $1/m_t$. Hence
\begin{equation}
M\le\frac{m_c}{m_t}=\frac{3}{2+m_t/m_l}=1.36 .
\end{equation}
With fixed masses and direction-independent scattering, a gain above 1.36 requires longer relaxation times.

The example takes $m_l=0.92m_0$ and $m_t=0.19m_0$, so $m_c=0.258m_0$ and group 4 has a mean in-plane mass of $0.315m_0$. The acoustic parameters are $D_{\rm ac}=9.0$ eV, $u=8.0$ km/s and $\rho=2.33$ g/cm$^3$. One effective g phonon has 60 meV and $8\times10^8$ eV/cm; one effective f phonon has 50 meV and $4\times10^8$ eV/cm. Then
\[
M=0.258\left(\frac{0.9858}{0.190}+\frac{0.0142}{0.315}\right)=1.35 .
\]

Averaged with the weight $E^{3/2}e^{-E/kT}$, the acoustic and g rates are 3.22 and 1.21 ps$^{-1}$, with or without strain. The f rate from group 2 drops from 2.00 to 0.14 ps$^{-1}$, while that from group 4 rises to 3.93 ps$^{-1}$. The mean time, 0.2152 ps without strain, becomes 0.2814 ps in group 2 and 0.1377 ps in group 4. Thus
\[
S=\frac{(0.9858/0.190)\,0.2814+(0.0142/0.315)\,0.1377}
{(0.9858/0.190+0.0142/0.315)\,0.2152}=1.30 ,
\]
and $MS=1.76$. The faster scattering in group 4 costs little because only 1.4\% of the electrons are there.

\section{Small and large splitting}

For small shifts $s_x,s_y,s_z$ of the three valley pairs, cubic symmetry requires
\begin{equation}
\delta\mu_{xx}=as_x+b(s_y+s_z).
\end{equation}
Shifting all valleys together changes nothing, so $a+2b=0$. Put $s_x=s_y=\Delta$ and $s_z=0$:
\begin{equation}
\delta\mu_\parallel=(a+b)\Delta=\frac{a\Delta}{2},\qquad
\delta\mu_\perp=2b\Delta=-a\Delta .
\end{equation}
To first order the normal mobility falls twice as fast as each in-plane one rises, and their sum over three axes stays fixed. Computed from the full formulas at $\Delta=\pm1$ meV, the ratio of slopes is $-2.000$. Summed over directions, the mobility change has no first-order part; the first-order effect only redistributes mobility among directions.

For $\Delta\gg kT$, $p_4\to0$ and f scattering out of group 2 dies away, leaving acoustic and g scattering. The gain saturates at
\begin{equation}
\frac{\mu_\parallel}{\mu_0}\to\frac{m_c}{m_t}\,
\frac{\langle\tau\rangle_{\hbox{\scriptsize no f}}}{\langle\tau_0\rangle}.
\end{equation}
Switching off f scattering in unstrained silicon raises the model mobility from 1465 to 1929 cm$^2$/Vs, so the limit is $1.36\times1929/1465=1.79$.

The approach to this limit at 300 K is:
\begin{center}
\begin{tabular}{ccccc}
strain (\%) & $\Delta$ (meV) & $p_2$ & $M$ & gain\\
0.2 & 31.9 & 0.632 & 1.161 & 1.219\\
0.4 & 63.8 & 0.855 & 1.281 & 1.492\\
0.8 & 127.5 & 0.986 & 1.352 & 1.760\\
1.2 & 191.3 & 0.999 & 1.359 & 1.787
\end{tabular}
\end{center}
Dividing gain by $M$ gives $S=1.05$, 1.16, 1.30 and 1.315. Scattering relief lags behind repopulation. Equation (\ref{iv}) supplies one reason: while $\Delta<\hbar\omega=50$ meV, even an electron at the bottom of group 2 can still absorb an f phonon and move up. Going from 0.8\% to 1.2\% adds less than 2\% to the strained mobility in this model.

\section{How much rests on the f coupling}

The f coupling is poorly known and strongly affects $S$, though it is not the only parameter that does. Keep the strain at 0.8\% and all other parameters fixed:
\begin{center}
\begin{tabular}{ccc}
f coupling ($10^8$ eV/cm) & unstrained $\mu$ (cm$^2$/Vs) & gain\\
0 & 1929 & 1.35\\
2 & 1783 & 1.46\\
4 & 1465 & 1.76\\
8 & 879 & 2.88
\end{tabular}
\end{center}
With no f scattering the gain is the mass factor alone. The last row is not a realistic silicon film as it stands, since its unstrained mobility is far too low. The mass factor does not depend on the f coupling, while the scattering factor depends on how the unstrained resistance is divided among mechanisms. The ceiling 1.36 still rests on isotropic scattering. In real silicon $\Xi_u$ also makes acoustic scattering depend on direction; for $\Xi_d$ between $-11.7$ and $+5$ eV at the same unstrained mobility, this moves the no-f ceiling between about 1.24 and 1.40 and the gain between about 1.63 and 1.82.

\section{The real film and the transistor}

A tension of 0.8\% is roughly that of a silicon film grown on relaxed SiGe with one fifth germanium. The equilibrium critical thickness at this misfit is only about 12 nm, less than the model's mean free path of about 20 nm along $z$. For so thin a film the bulk treatment is an idealization, and the normal mobility in particular does not apply. The model's unstrained mobility is close to the rough 1400 cm$^2$/Vs of pure silicon at room temperature, but the effective couplings are round values, so this closeness does not validate them individually. The following changes are made one at a time, each starting from the strained mobility of 2579 cm$^2$/Vs. Nonparabolicity of 0.5 eV$^{-1}$ lowers it to 2290 cm$^2$/Vs and barely changes the gain. Ionized impurities at $10^{17}$ cm$^{-3}$, treated as screened charges with an isotropic mass, lower it to 1648 cm$^2$/Vs and the gain to 1.69. At that electron density the ratio to the group-2 band density is 0.011, so degeneracy is weak. At 400 K the mobility is 1502 cm$^2$/Vs and the gain 1.79. At 1 kV/cm the drift speed is already 0.17 of the thermal speed $\sqrt{kT/m_t}$, so the low-field result should not be carried to the much larger fields along a short channel.

The assumption that a transistor breaks most directly is the bulk one. An inversion layer confines electrons along $z$, where group 2 is heavy and group 4 light. In a triangular well of field $F_s$ the lowest level is $2.338(\hbar^2e^2F_s^2/2m_z)^{1/3}$, which is lower for the heavier mass. A constant field of 0.5 MV/cm splits the two groups by 76 meV before any strain is applied. In a real inversion layer the electrons screen the field away from the surface, so the same surface field gives a smaller splitting and leaves more for strain to gain. A self-consistent inversion layer at this surface field, with acceptor doping of $10^{16}$ to $10^{17}$ cm$^{-3}$, has a splitting near 50 meV, and with two-dimensional densities of states only about 0.6 of the electrons are in group 2, against 0.90 implied by 76 meV and bulk densities of states. The estimate here keeps the constant field, so it overstates the effect of confinement. Adding the strain splitting to this one, while keeping bulk densities of states and bulk scattering rates, gives a gain of 1.13. Strained-silicon transistors have shown clearly larger gains, so 1.13 is not a prediction for them. Starting instead from a group-2 share near 0.6, the same bulk rates give a gain near 1.5. The estimate only indicates that confinement already moves electrons into group 2 before strain is applied; how much gain remains needs subbands and surface scattering, which this model leaves out. The numerical output below lists the values of the isotropic bulk model and of the constant-field estimate.

\section*{Calculated quantities}
\begin{verbatim}
Masses ml, mt, md, mc: 0.920 0.190 0.321 0.258 m0
Group-4 mean in-plane mass: 0.315 m0
Density 2.33 g/cm3, sound speed 8.0 km/s
Acoustic potential 9.0 eV, Xi_u 9.0 eV
g phonon 60 meV, coupling 8.0e8 eV/cm
f phonon 50 meV, coupling 4.0e8 eV/cm
C11, C12: 166 64 GPa; T 300 K, kT 25.85 meV
In-plane strain 0.80 %, normal strain -0.617 %
Splitting: 127.5 meV = 4.93 kT
Group-2 share: unstrained 0.3333, strained 0.9858
Mean acoustic rate: 3.225 /ps
Mean g rate: 1.208 /ps
Mean f rate, unstrained: 1.998 /ps
Mean f rate, strained, from group 2: 0.1359 /ps
Mean f rate, strained, from group 4: 3.933 /ps
<tau> unstrained: 0.2152 ps
<tau2>, <tau4> strained: 0.2814 0.1377 ps
In-plane mobility unstrained: 1465 cm2/Vs
In-plane mobility strained: 2579 cm2/Vs
Out-of-plane mobility strained: 548 cm2/Vs
Gain 1.760 = mass 1.352 x scattering 1.302
Mass-only limit 1.360; full large-splitting limit 1.790
Small-splitting slope ratio, normal/in-plane: -2.000
Simulation: split meV | in-plane sim, error, formula | normal same, cm2/Vs
  0.0 | 1461 9 1465 | 1477 13 1465
  40.0 | 1879 12 1881 | 821 7 818
  127.5 | 2573 16 2579 | 547 5 548
Scan: strain % | split meV | group-2 share | mass factor | gain
  0.2 | 31.9 | 0.632 | 1.161 | 1.219
  0.4 | 63.8 | 0.855 | 1.281 | 1.492
  0.8 | 127.5 | 0.986 | 1.352 | 1.760
  1.2 | 191.3 | 0.999 | 1.359 | 1.787
f coupling 1e8 eV/cm | unstrained mobility cm2/Vs | gain
  0 | 1929 | 1.352
  2 | 1783 | 1.457
  4 | 1465 | 1.760
  8 | 879 | 2.879
Nonparabolicity 0.5 /eV: strained mobility 2290 cm2/Vs, gain 1.765
Impurities 1e+17 /cm3: strained mobility 1648 cm2/Vs, gain 1.688
Degeneracy: density/group-2 band density at 1e+17 /cm3: 0.0109
At 400 K: strained mobility 1502 cm2/Vs, gain 1.794
Drift/thermal speed at 1 kV/cm: 0.167
Confinement splitting at 0.5 MV/cm: 75.9 meV
Gain if that splitting is already present: 1.128
\end{verbatim}
